# The Debye-Waller term and the rigid-ion approximation for band energies: test program

```python
# Allen-Heine-Cardona Debye-Waller (DW) term: translational invariance + rigid ions.
# Hartree atomic units. V = self-consistent potential, i=(l,kappa) atoms, a,b directions,
# C = <u u>, U^i = on-site block of C, D = <n|d2V/dR_ia dR_jb|n>,
# F = sum_{m!=n} 2Re[g_ia* g_jb]/(e_n-e_m), g_ia = <m|dV/dR_ia|n>.
# Under test: e'' = D+F; sum_j D = -sum_j F = -i<[p_b, dV/dR_ia]>;
#  DW = (1/2)sum D C = DW_RIA + ND,
#  DW_RIA = -sum (U^k+U^k')/2 Re[g^k* g^k']/(e_n-e_m), g^k = q=0 sublattice elements,
#  ND = (1/2) sum_{i!=j} D [C_ij - (U^i+U^j)/2]  (discarded; zero for rigid ions).
# Model: Gaussian wells + Gaussian Hartree repulsion, plane-wave Galerkin basis.
# Definition side: finite differences of SCF solutions. Formula side: linear response.
import numpy as np
from itertools import product
from scipy import constants as sc

HA_MEV = sc.physical_constants['Hartree energy in eV'][0] * 1e3
AMU = sc.m_u / sc.m_e
KB = sc.k / sc.physical_constants['Hartree energy'][0]
TOL = 3e-6  # Ha/bohr^2: O(h^4) finite-difference error plus SCF noise / h^2


class Model:
    def __init__(s, cell, pos, depth, sigma, w0, sw, nocc, M):
        cell = np.array(cell, float); s.pos = np.array(pos, float)
        s.d = d = len(cell); s.nocc = nocc; s.vol = abs(np.linalg.det(cell))
        B = 2 * np.pi * np.linalg.inv(cell).T
        s.m = np.array(list(product(range(-M, M + 1), repeat=d)))
        s.G = s.m @ B
        s.Gd = np.array(list(product(range(-2 * M, 2 * M + 1), repeat=d))) @ B
        dm = s.m[:, None, :] - s.m[None, :, :] + 2 * M
        s.diff = np.ravel_multi_index(tuple(dm[..., k] for k in range(d)), (4 * M + 1,) * d)
        s.nd = len(s.Gd); g2 = (s.Gd ** 2).sum(1)
        s.kin = np.diag(0.5 * (s.G ** 2).sum(1))
        s.form = -np.array(depth)[:, None] * (2 * np.pi * sigma ** 2) ** (d / 2) \
            * np.exp(-g2 * sigma ** 2 / 2) / s.vol
        s.w = w0 * (2 * np.pi * sw ** 2) ** (d / 2) * np.exp(-g2 * sw ** 2 / 2)
        s.P = None; s.U = np.zeros(s.nd, complex)
        for _ in range(2):
            s.V, s.e, s.C, s.U = s.solve(s.pos, s.P)
            s.P = np.linalg.inv(np.eye(s.nd) - s.w[:, None] * s.chi0())
        ph = s.form * np.exp(-1j * (s.pos @ s.Gd.T))
        bare = np.array([-1j * s.Gd[:, a] * ph[i] for i in range(len(s.pos)) for a in range(d)])
        s.V1 = bare @ s.P.T  # screened first derivatives by linear response

    def pair(s, rho):
        f = s.diff.ravel()
        return np.bincount(f, rho.real.ravel(), s.nd) + 1j * np.bincount(f, rho.imag.ravel(), s.nd)

    def solve(s, pos, P):
        Vion = (s.form * np.exp(-1j * (pos @ s.Gd.T))).sum(0)
        U = s.U.copy(); prev = np.inf
        for _ in range(800):
            e, C = np.linalg.eigh(s.kin + (Vion + U)[s.diff])
            Co = C[:, :s.nocc]
            r = s.w * s.pair(Co @ Co.conj().T) * 2 / s.vol - U
            err = abs(r).max()
            if err < 1e-13 or (err < 1e-11 and err > 0.5 * prev):
                return Vion + U, e, C, U
            prev = err
            U = U + (0.3 * r if P is None else P @ r)
        raise RuntimeError('SCF not converged')

    def chi0(s):
        nb = len(s.G); chi = np.zeros((s.nd, s.nd), complex)
        for v in range(s.nocc):
            A = np.zeros((s.nd, nb), complex)
            A[s.diff, np.arange(nb)[:, None]] = s.C[:, v][None, :]
            Mcv = A @ s.C[:, s.nocc:].conj()
            Mvc = Mcv[::-1].conj()
            den = s.e[v] - s.e[s.nocc:]
            chi += (Mcv.conj() / den) @ Mcv.T + (Mvc.conj() / den) @ Mvc.T
        return 2 * chi / s.vol

    def f(s, u):
        V, e, _, _ = s.solve(s.pos + u.reshape(s.pos.shape), s.P)
        return np.concatenate([V, e])

    def finite_diff(s):
        n = s.pos.size; I = np.eye(n); f0 = np.concatenate([s.V, s.e]); out = []
        for h in (0.02, 0.01):
            d1 = np.zeros((n, len(f0)), complex); d2 = np.zeros((n, n, len(f0)), complex)
            for i in range(n):
                p, m = s.f(h * I[i]), s.f(-h * I[i])
                d1[i] = (p - m) / (2 * h); d2[i, i] = (p + m - 2 * f0) / h ** 2
                for j in range(i):
                    a, b = h * (I[i] + I[j]), h * (I[i] - I[j])
                    d2[i, j] = d2[j, i] = (s.f(a) + s.f(-a) - s.f(b) - s.f(-b)) / (4 * h * h)
            out.append((d1, d2))
        d1, d2 = [(4 * out[1][k] - out[0][k]) / 3 for k in (0, 1)]
        s.V1fd, s.V2, s.E2 = d1[:, :s.nd], d2[:, :, :s.nd], d2[:, :, s.nd:].real

    def D(s, c):
        return (s.V2 @ s.pair(np.outer(c, c.conj())).conj()).real

    def F(s, c, en, skip):
        keep = [m for m in range(len(s.e)) if m not in skip]
        g = np.array([s.C[:, keep].conj().T @ (X[s.diff] @ c) for X in s.V1])
        return 2 * ((g.conj() / (en - s.e[keep])) @ g.T).real

    def check(s, states):
        d = s.d; n = s.pos.size
        assert abs(s.V1 - s.V1fd).max() < 1e-6
        for b in range(d):
            assert abs(s.V1fd[b::d].sum(0) + 1j * s.Gd[:, b] * s.V).max() < 1e-6
            assert abs(s.V2[:, b::d].sum(1) + 1j * s.Gd[:, b] * s.V1).max() < TOL
        for k in states:
            assert np.sort(abs(s.e - s.e[k]))[1] > 0.02
            c = s.C[:, k]; D = s.D(c); F = s.F(c, s.e[k], [k])
            assert abs(s.E2[:, :, k] - D - F).max() < TOL
            for b in range(d):
                assert abs(s.E2[:, b::d, k].sum(1)).max() < n * TOL
                assert abs(D[:, b::d].sum(1) + F[:, b::d].sum(1)).max() < n * TOL
                pc = s.G[:, b] * c
                com = np.array([-1j * (pc.conj() @ X[s.diff] @ c - c.conj() @ X[s.diff] @ pc) for X in s.V1])
                assert abs(com - D[:, b::d].sum(1)).max() < n * TOL


# ---------------- diatomic chain ----------------
a, N, dep, sig, w0, sw, K, mu, M = 6.0, 4, (1.2, 0.8), 1.0, 1.0, 1.0, 0.05, (30.0, 15.0), 24
pos = [[l * a + k * a / 2] for l in range(N) for k in (0, 1)]
nat = 2 * N; mass = np.array(mu) * AMU; mi = np.tile(mass, N)
Phi = 2 * K * np.eye(nat) - K * (np.roll(np.eye(nat), 1, 1) + np.roll(np.eye(nat), -1, 1))
w2, ev = np.linalg.eigh(Phi / np.sqrt(np.outer(mi, mi)))
om_sc, x_sc = np.sqrt(w2[1:]), ev[:, 1:] / np.sqrt(mi)[:, None]
modes = []  # (q index, omega, |e_kappa|^2) from the primitive dynamical matrix
for iq in range(N):
    z = -K * (1 + np.exp(-2j * np.pi * iq / N)) / np.sqrt(mass.prod())
    lam, e = np.linalg.eigh(np.array([[2 * K / mass[0], z], [np.conj(z), 2 * K / mass[1]]]))
    modes += [(iq, np.sqrt(lam[v]), abs(e[:, v]) ** 2) for v in (0, 1) if lam[v] > 1e-12]
assert np.allclose(np.sort([m[1] for m in modes]), om_sc, rtol=1e-9)
coth = lambda om, T: 1.0 if T == 0 else 1 / np.tanh(om / (2 * KB * T))


def primitive(md):
    sel = np.where(md.m[:, 0] % N == 0)[0]; dp = md.diff[np.ix_(sel, sel)]
    e, C = np.linalg.eigh(md.kin[np.ix_(sel, sel)] + md.V[dp])
    sub = [md.V1[k::2].sum(0) for k in (0, 1)]
    offlat = (np.arange(md.nd) - 2 * M) % N != 0
    assert max(abs(X[offlat]).max() for X in sub) < 1e-9
    return e, np.array([C.conj().T @ X[dp] @ C for X in sub])


def gamma(g, m, n, om, e2):
    return sum((e2[k] / mass[k] + e2[q] / mass[q]) * (g[k, m, n].conj() * g[q, m, n]).real
               for k in (0, 1) for q in (0, 1)) / (4 * om)


def shifts(md, T):
    ep, g = primitive(md); res = []
    Cv = (x_sc * np.array([coth(o, T) / (2 * o) for o in om_sc])) @ x_sc.T
    Ud = np.diag(Cv); rel = Ud[:, None] + Ud[None, :] - 2 * Cv
    same = (np.arange(nat)[:, None] - np.arange(nat)[None, :]) % 2 == 0
    for k, n in ((nat - 1, 1), (nat, 2)):
        assert abs(md.e[k] - ep[n]) < 1e-10
        c = md.C[:, k]; D = md.D(c)
        term = np.array([0.0 if m == n else -sum(coth(o, T) * gamma(g, m, n, o, e2) for _, o, e2 in modes)
                         / (N * (ep[n] - ep[m])) for m in range(len(ep))])
        r = dict(fan=0.5 * (md.F(c, md.e[k], [k]) * Cv).sum(), ria=term.sum(), pair=term[3 - n],
                 dw=0.5 * (D * Cv).sum(), on=0.5 * np.diag(D) @ Ud, nd=-0.25 * (D * rel).sum(),
                 nds=-0.25 * (D * rel * same).sum(),
                 tot=sum(0.5 * md.curv[v, k] * coth(o, T) / (2 * o) for v, o in enumerate(om_sc)))
        moved = 0.5 * Ud @ (D.sum(1) - np.diag(D))
        r = {q: v * HA_MEV for q, v in r.items()}
        assert abs(r['dw'] - r['ria'] - r['nd']) < 3e-3
        assert abs(r['tot'] - r['fan'] - r['ria'] - r['nd']) < 3e-3
        assert abs(r['ria'] - r['on'] - moved * HA_MEV) < 3e-3
        res.append(r)
    return res, Ud


def chain(w):
    md = Model([[N * a]], pos, dep * N, sig, w, sw, nat, M)
    md.finite_diff(); md.check([nat - 1, nat]); md.curv = []
    for x in x_sc.T:
        p = x / np.linalg.norm(x)
        c = [(md.f(h * p) + md.f(-h * p))[md.nd:].real / h ** 2 - 2 * md.e / h ** 2 for h in (0.01, 0.005)]
        md.curv.append((4 * c[1] - c[0]) / 3 * (x @ x))
    md.curv = np.array(md.curv)
    return md


ch = chain(w0)
assert abs(ch.solve(ch.pos + 0.37, None)[1] - ch.e).max() < 1e-9
ep, g = primitive(ch)
print(f"a = {a} bohr, N = {N}, plane waves: supercell {len(ch.G)}, primitive {len(ep)}")
print(f"wells A,B = {dep} Ha, width {sig} bohr; Hartree w0 = {w0} Ha, width {sw} bohr")
print(f"K = {K} Ha/bohr^2, masses A,B = {mu} u = {mass[0]:.0f}, {mass[1]:.0f} m_e")
print("phonons (meV):", " ".join(f"{o * HA_MEV:.2f}" for o in om_sc))
print(f"e_v = {ep[1]:.5f} Ha, e_c = {ep[2]:.5f} Ha")
print(f"gap = {ep[2] - ep[1]:.5f} Ha = {(ep[2] - ep[1]) * HA_MEV / 1e3:.4f} eV")
print(f"|g^A_cv| = {abs(g[0, 2, 1]):.5f}, |g^B_cv| = {abs(g[1, 2, 1]):.5f} Ha/bohr")
print(f"Re g^A_cv* g^B_cv = {(g[0, 2, 1].conj() * g[1, 2, 1]).real:.6f} Ha^2/bohr^2")
_, o0, e0 = modes[0]
print(f"q=0 optical: omega = {o0:.6f} Ha, |e_A|^2 = {e0[0]:.4f}, |e_B|^2 = {e0[1]:.4f}")
print(f"gamma(v,m=c, q=0 optical) = {gamma(g, 2, 1, o0, e0):.4e} Ha^2")
for lab, k, n in (('v', nat - 1, 1), ('c', nat, 2)):
    D = ch.D(ch.C[:, k]); oth = [m for m in range(len(ep)) if m != n]
    S = [-2 * sum((g[q, m, n].conj() * g[:, m, n].sum()).real / (ep[n] - ep[m]) for m in oth) / N for q in (0, 1)]
    assert abs(np.array(S) - D[:2].sum(1)).max() < nat * TOL
    print(f"{lab}: D(A0;A0 B0 A1 B1 A2) =", " ".join(f"{x:.5f}" for x in D[0, :5]), "Ha/bohr^2")
    print(f"{lab}: D(B0;B0 A1 B1 A2 B2) =", " ".join(f"{x:.5f}" for x in D[1, 1:6]), "Ha/bohr^2")
    print(f"{lab}: sum_j D, direct A,B = {D[0].sum():.5f} {D[1].sum():.5f} Ha/bohr^2")
    print(f"{lab}: sum_j D, q=0 form A,B = {S[0]:.5f} {S[1]:.5f} Ha/bohr^2")
    tf = 0.5 * ch.F(ch.C[:, k], ch.e[k], [k]).sum()
    assert abs(tf + 0.5 * D.sum()) < nat ** 2 * TOL and abs(tf) > 1e-2
    print(f"{lab}: rigid translation Fan, DW = {tf:.5f} {0.5 * D.sum():.5f} Ha/bohr^2")
Dv, Dc = ch.D(ch.C[:, nat - 1]), ch.D(ch.C[:, nat])
assert max(abs(Dv[0, 1]), abs(Dc[0, 1])) > 3e-4
assert max(abs(X[i, i + 2]) for X in (Dv, Dc) for i in (0, 1)) > 3e-5
names = dict(fan='Fan', ria='DW_RIA', pair='DW_RIA v-c pair only', nd='ND', nds='ND same sublattice',
             dw='DW exact', on='DW true on-site only', tot='frozen-phonon total')
for T in (0, 300):
    (rv, rc), Ud = shifts(ch, T)
    print(f"T = {T} K: U_A = {Ud[0]:.6f}, U_B = {Ud[1]:.6f} bohr^2; columns v, c, gap")
    for q, nm in names.items():
        print(f"  {nm}: {rv[q]:.2f} {rc[q]:.2f} {rc[q] - rv[q]:.2f} meV")
    ahc = [r['fan'] + r['ria'] for r in (rv, rc)]
    print(f"  Fan+DW_RIA: {ahc[0]:.2f} {ahc[1]:.2f} {ahc[1] - ahc[0]:.2f} meV")

# degenerate pair at +-k: omitting the partner is exact for the trace only
S2 = [nat - 3, nat - 2]; assert abs(ch.e[S2[0]] - ch.e[S2[1]]) < 1e-10
Cs = ch.C[:, S2]; pv, R = np.linalg.eigh(Cs.conj().T @ (ch.G[:, :1] * Cs))
sa, sb = (Cs @ R).T; gab = sa.conj() @ ch.V1[0][ch.diff] @ sb
sb = sb * 1j * np.conj(gab) / abs(gab)
miss = [ch.D(c)[0].sum() + ch.F(c, ch.e[S2[0]], S2)[0].sum()
        for c in ((sa + sb) / np.sqrt(2), (sa - sb) / np.sqrt(2))]
assert abs(sum(miss)) < 2 * nat * TOL and abs(miss[0]) > 1e-3
assert abs(miss[0] - 2 * pv[0] * abs(gab)) < nat * TOL
print(f"degenerate pair, sum-rule defect per state: {miss[0]:.5f} {miss[1]:.5f} Ha/bohr^2")

# rigid-ion control: no self-consistent term
r0 = chain(0.0); (rv, rc), _ = shifts(r0, 0)
D0 = r0.D(r0.C[:, nat - 1]); off0 = abs(D0 - np.diag(np.diag(D0))).max()
assert off0 < 1e-8 and all(abs(r['dw'] - r['ria']) < 3e-3 for r in (rv, rc))
print(f"w0=0: max off-site |D_v| = {off0:.1e} Ha/bohr^2")
print(f"w0=0, 0 K: DW exact v,c = {rv['dw']:.3f} {rc['dw']:.3f} meV")
print(f"w0=0, 0 K: DW_RIA  v,c = {rv['ria']:.3f} {rc['ria']:.3f} meV")

# ---------------- two-dimensional low-symmetry cell: tensor form ----------------
m2 = Model([[5.0, 0.0], [1.0, 4.5]], [[0.0, 0.0], [2.2, 1.4]], (2.0, 1.5), 0.8, 1.0, 1.0, 1, 4)
m2.finite_diff(); m2.check([0])
D = m2.D(m2.C[:, 0]); F = m2.F(m2.C[:, 0], m2.e[0], [0])
Q = np.array([[1, 0, 0, 0], [.3, 1, 0, 0], [.2, -.8, 1, 0], [.9, .1, .4, 1.]]); Cv = 0.01 * Q @ Q.T
t = lambda X: X.reshape(2, 2, 2, 2)
D4, F4, C4 = t(D), t(F), t(Cv); U = [C4[i, :, i, :] for i in (0, 1)]
ria = -0.5 * sum((0.5 * (U[i] + U[j]) * F4[i, :, j, :]).sum() for i in (0, 1) for j in (0, 1))
nd = 0.5 * sum((D4[i, :, 1 - i, :] * (C4[i, :, 1 - i, :] - 0.5 * (U[0] + U[1]))).sum() for i in (0, 1))
rel = U[0] + U[1] - C4[0, :, 1, :] - C4[1, :, 0, :]
nd_sym = -0.5 * (D4[0, :, 1, :] * rel).sum()
dA = D4[0, 0, 1, 1] - D4[0, 1, 1, 0]; cA = C4[0, 0, 1, 1] - C4[0, 1, 1, 0]
dw = 0.5 * (D * Cv).sum(); tot = 0.5 * (m2.E2[:, :, 0] * Cv).sum()
assert abs(dw - ria - nd) < 3e-7 and abs(tot - 0.5 * (F * Cv).sum() - ria - nd) < 3e-7
assert abs(dw - ria - nd_sym - 0.5 * dA * cA) < 3e-7 and abs(dA) > 3e-5
print("2D: cell (5,0),(1,4.5), B at (2.2,1.4) bohr, wells 2.0,1.5 Ha, width 0.8 bohr")
print("2D: D(A a;B b) xx xy yx yy =", " ".join(f"{x:.5f}" for x in D4[0, :, 1, :].ravel()), "Ha/bohr^2")
print(f"2D: C(Ax,By)-C(Ay,Bx) = {cA:.4f} bohr^2")
print(f"2D: DW exact {dw * HA_MEV:.3f}, DW_RIA {ria * HA_MEV:.3f}, ND {nd * HA_MEV:.3f} meV")
print(f"2D: ND symmetric {nd_sym * HA_MEV:.3f}, antisymmetric {0.5 * dA * cA * HA_MEV:.3f} meV")
print("all tests passed")
```

Printed output:

```
a = 6.0 bohr, N = 4, plane waves: supercell 49, primitive 13
wells A,B = (1.2, 0.8) Ha, width 1.0 bohr; Hartree w0 = 1.0 Ha, width 1.0 bohr
K = 0.05 Ha/bohr^2, masses A,B = (30.0, 15.0) u = 54687, 27343 m_e
phonons (meV): 22.74 22.74 36.80 52.04 59.54 59.54 63.73
e_v = 1.32821 Ha, e_c = 1.44787 Ha
gap = 0.11966 Ha = 3.2560 eV
|g^A_cv| = 0.05331, |g^B_cv| = 0.07036 Ha/bohr
Re g^A_cv* g^B_cv = 0.003751 Ha^2/bohr^2
q=0 optical: omega = 0.002342 Ha, |e_A|^2 = 0.3333, |e_B|^2 = 0.6667
gamma(v,m=c, q=0 optical) = 5.3866e-05 Ha^2
v: D(A0;A0 B0 A1 B1 A2) = 0.03207 -0.00051 -0.00004 -0.00048 -0.00008 Ha/bohr^2
v: D(B0;B0 A1 B1 A2 B2) = 0.04244 -0.00051 -0.00140 -0.00048 -0.00131 Ha/bohr^2
v: sum_j D, direct A,B = 0.02991 0.03634 Ha/bohr^2
v: sum_j D, q=0 form A,B = 0.02991 0.03634 Ha/bohr^2
v: rigid translation Fan, DW = -0.13250 0.13250 Ha/bohr^2
c: D(A0;A0 B0 A1 B1 A2) = -0.04576 0.00063 0.00036 0.00054 0.00037 Ha/bohr^2
c: D(B0;B0 A1 B1 A2 B2) = -0.03268 0.00063 0.00081 0.00054 0.00080 Ha/bohr^2
c: sum_j D, direct A,B = -0.04231 -0.02791 Ha/bohr^2
c: sum_j D, q=0 form A,B = -0.04231 -0.02791 Ha/bohr^2
c: rigid translation Fan, DW = 0.14045 -0.14045 Ha/bohr^2
T = 0 K: U_A = 0.006551, U_B = 0.009739 bohr^2; columns v, c, gap
  Fan: 0.48 19.19 18.71 meV
  DW_RIA: 29.93 -29.88 -59.81 meV
  DW_RIA v-c pair only: 29.09 -29.09 -58.19 meV
  ND: 4.49 -4.20 -8.68 meV
  ND same sublattice: 2.59 -1.98 -4.56 meV
  DW exact: 34.41 -34.07 -68.49 meV
  DW true on-site only: 33.93 -33.64 -67.57 meV
  frozen-phonon total: 34.89 -14.89 -49.78 meV
  Fan+DW_RIA: 30.40 -10.69 -41.10 meV
T = 300 K: U_A = 0.013427, U_B = 0.015678 bohr^2; columns v, c, gap
  Fan: 4.22 33.19 28.97 meV
  DW_RIA: 52.86 -54.73 -107.60 meV
  DW_RIA v-c pair only: 51.15 -51.15 -102.31 meV
  ND: 7.66 -7.34 -15.00 meV
  ND same sublattice: 4.36 -3.52 -7.88 meV
  DW exact: 60.52 -62.07 -122.59 meV
  DW true on-site only: 59.65 -61.32 -120.97 meV
  frozen-phonon total: 64.74 -28.88 -93.63 meV
  Fan+DW_RIA: 57.09 -21.54 -78.63 meV
degenerate pair, sum-rule defect per state: -0.03084 0.03084 Ha/bohr^2
w0=0: max off-site |D_v| = 8.4e-14 Ha/bohr^2
w0=0, 0 K: DW exact v,c = 40.502 -41.320 meV
w0=0, 0 K: DW_RIA  v,c = 40.502 -41.320 meV
2D: cell (5,0),(1,4.5), B at (2.2,1.4) bohr, wells 2.0,1.5 Ha, width 0.8 bohr
2D: D(A a;B b) xx xy yx yy = -0.00485 -0.00688 -0.00708 -0.00004 Ha/bohr^2
2D: C(Ax,By)-C(Ay,Bx) = 0.0164 bohr^2
2D: DW exact 123.773, DW_RIA 120.993, ND 2.779 meV
2D: ND symmetric 2.734, antisymmetric 0.045 meV
all tests passed
```
